Dear colleague,

Your two limiting activity coefficients for water (A) and 1-butanol (B) determine a contact energy, the apolar share of the butanol surface and the distance from demixing. The values, made for this exercise and rounded, are $\gamma_A^\infty=3.25$ and $\gamma_B^\infty=20.1$ at $T=400$~K. They refer to the pure liquids and have independent standard errors $\epsilon=0.02$ in each logarithm. What I infer from them belongs to the following model, not to the real mixture.

Divide the molecular surfaces into $M$ segments of equal area, with a fraction $t_s$ of type $s$, and let them form $M/2$ independent contacts. Let $\Delta W_{ss'}$ be a contact energy minus the mean of the two like-contact energies, so that $\Delta W_{ss}=0$, and put $\tau_{ss'}=\exp(-\Delta W_{ss'}/k_BT)$. The symmetric probabilities $P_{ss'}$ of ordered pairs obey $\sum_{s'}P_{ss'}=t_s$. Contact energy and pairing entropy give the residual free energy $Mk_BTg$, with
\begin{equation}
g=\frac12\sum_{s,s'}P_{ss'}\ln\frac{P_{ss'}}{t_st_{s'}\tau_{ss'}}.
\end{equation}
Minimising with one Lagrange multiplier per type gives $P_{ss'}=t_st_{s'}\Gamma_s\Gamma_{s'}\tau_{ss'}$, and the constraint becomes the segment activity equation
\begin{equation}
\ln\Gamma_s=-\ln\sum_{s'}t_{s'}\Gamma_{s'}\tau_{ss'}.
\end{equation}
Substitution yields $g=\sum_st_s\ln\Gamma_s$ and $d(Mg)=\sum_s\ln\Gamma_s\,d(Mt_s)$. Moving a molecule with $n_i$ segments, in proportions $p_i(s)$, from its pure liquid into the mixture therefore gives
\begin{equation}
\ln\gamma_i^{\rm res}=n_i\sum_sp_i(s)\left[\ln\Gamma_s^{\rm mix}-\ln\Gamma_s^{(i)}\right].
\label{res}
\end{equation}

Now take two types, polar (1) and apolar (2), with $w=\Delta W_{12}/k_BT>0$, $\tau=e^{-w}$ and $y=P_{12}$. Eliminating the $\Gamma_s$ leaves Guggenheim's quasi-chemical condition $y^2=\tau^2(t_1-y)(t_2-y)$. Its positive root and $P_{11}=t_1-y=t_1^2\Gamma_1^2$ give
\begin{equation}
y=\frac{2t_1t_2}{1+b},\qquad
\Gamma_1^2=\frac{b+t_1-t_2}{t_1(1+b)},\qquad
b=\sqrt{1+4t_1t_2(\tau^{-2}-1)},
\end{equation}
and $\Gamma_2$ follows by exchanging indices. With primes denoting derivatives by $t_2=1-t_1$,
\begin{equation}
g'=\ln\frac{\Gamma_2}{\Gamma_1},\quad
g''=-\frac{1-1/b}{2t_1t_2},\quad
\frac{\partial g}{\partial w}=y,\quad
y'=\frac{t_1-t_2}{b}.
\label{der}
\end{equation}

I assume $n_A=6$ and $n_B=12$, molecular volumes proportional to $n_i$, and a wholly polar water surface. Butanol has an unknown apolar fraction $q$, so $t_2=q\phi$ at butanol volume fraction $\phi$. To $\ln\gamma_i^{\rm res}$ I add the Flory--Huggins term $\ln(\phi_i/x_i)+1-\phi_i/x_i$, where $\phi_i$ and $x_i$ are volume and mole fractions. With $r=n_B/n_A$, your data reduce to the residual parts per segment
\begin{equation}
U=\frac{\ln\gamma_A^\infty+\ln r-1+1/r}{n_A}=0.2286,\qquad
V=\frac{\ln\gamma_B^\infty-\ln r-1+r}{n_B}=0.2756.
\end{equation}
In pure water $\Gamma_1=1$ and $\Gamma_2=e^w$, while pure butanol has $t_2=q$. Equation~(\ref{res}) then reads
\begin{equation}
U=\ln\Gamma_1(q)=g(q)-qg'(q),\qquad V=qw-g(q).
\label{inv}
\end{equation}
The first relation and the quasi-chemical condition give $w$ for a trial $q$ in the range $1-e^{-2U}<q<1$, where $y>0$:
\begin{equation}
y=(1-q)-(1-q)^2e^{2U},\qquad
w=\frac12\ln\frac{(1-q-y)(q-y)}{y^2}.
\end{equation}
The second relation is then one equation for $q$. Solving it numerically, I find $q=0.749$ and $w=0.476$.

I propagate your errors to first order, holding $T$ and the $n_i$ fixed. Equations~(\ref{der}) and (\ref{inv}) give the partial derivatives, with $b$ and $y$ taken at $t_2=q$:
\begin{equation}
U_q=\frac{1-1/b}{2(1-q)},\quad
U_w=y+\frac{q(2q-1)}{b},\quad
V_q=\frac{U+V}{q},\quad
V_w=q-y.
\end{equation}
Since $D=U_qV_w-U_wV_q=0.116$ is nonzero, the solution is locally unique, and
\begin{equation}
\delta q=\frac{V_w\,\delta U-U_w\,\delta V}{D},\qquad
\delta w=\frac{U_q\,\delta V-V_q\,\delta U}{D}.
\label{lin}
\end{equation}
The errors $\delta U$ and $\delta V$ are independent, with standard deviations $\epsilon/n_A$ and $\epsilon/n_B$. Averaging the squares and the product of these expressions gives
\begin{equation}
q=0.749\pm0.018,\qquad
w=0.476\pm0.021,\qquad
\Delta W_{12}=(16.4\pm0.7)~\mathrm{meV},
\end{equation}
and a correlation coefficient of $-0.992$ between $q$ and $w$. Expansion in $w$ explains this strong anticorrelation: to first order $U=V=wq^2$, so both data measure the same product. The parameters are separated by the difference $V-U=2w^2q^3(1-q)+O(w^3)$.

To locate demixing, write the mixing free energy per segment, in units of $k_BT$:
\begin{equation}
f=\frac{1-\phi}{n_A}\ln(1-\phi)+\frac{\phi}{n_B}\ln\phi+g(q\phi)-\phi g(q).
\end{equation}
Its curvature in $\phi$ is $H+q^2g''(q\phi)$, where $H=1/[n_A(1-\phi)]+1/(n_B\phi)$. The curvature falls as $w$ rises and vanishes on the spinodal
\begin{equation}
w_{\rm sp}=\frac12\ln\left(1+\frac{b_{\rm sp}^2-1}{4t_1t_2}\right),\qquad
\frac1{b_{\rm sp}}=1-\frac{2t_1t_2H}{q^2}>0,
\end{equation}
with $t_2=q\phi$. The minimum of $w_{\rm sp}$ over $\phi$ is the critical point, $w_c=0.491$ at $\phi_c=0.31$, or $x_B=0.19$. Assuming that $\Delta W_{12}$, $q$ and the $n_i$ do not depend on temperature, the model demixes below $T_c=Tw/w_c=388$~K.

Because $w_c$ is a minimum, the shift of $\phi_c$ drops out at first order, and $\delta w_c=\kappa\,\delta q$ with $\kappa=\partial w_{\rm sp}/\partial q=-1.26$ at $\phi_c$. Equation~(\ref{lin}) then gives
\begin{equation}
\frac{\delta T_c}{T_c}=\frac{\delta w}{w}-\frac{\kappa\,\delta q}{w_c}
=0.168\,\delta\ln\gamma_A^\infty+0.236\,\delta\ln\gamma_B^\infty.
\end{equation}
The last two terms are independent and add in quadrature to a standard error of $2.2$~K. At your temperature the model liquid is thus stable at every composition, and lies $12$~K above its critical point, more than three standard errors. Please report the correlation together with $q$ and $w$: treating their errors as independent would give $25$~K for the error of $T_c$, which exceeds that margin and would leave undecided whether the model mixture has a miscibility gap at your temperature.